\section{Coarsening exponents from two islands at a time}

\subsection{Premises and chemical potential}

Two three-dimensional islands exchange material through adatoms on the surface between them. The model is of the kind suggested by GaN dots on AlN annealed in vacuum. One GaN formula unit is the diffusing species. No material arrives from or leaves for the vacuum, the layer beneath the islands neither gains nor loses material, and the small adatom inventory is left out of the volume balance. Each island keeps its shape, with base radius $R$ and volume $V=gR^3$.

The free energy of an island is $F=\sigma R^2+wV$. Here $\sigma R^2$ collects the surface and interface energies, and $w$ is the strain energy density relative to unstrained material. For a fixed shape $\sigma$, $g$ and $w$ do not depend on $R$; edge energies and elastic interaction between islands are left out. With $\Omega$ the volume of a formula unit, the chemical potential is
\begin{equation}
\mu=\Omega\frac{dF}{dV}=\Omega w+\frac{2\sigma\Omega}{3gR}.
\label{eq:mu}
\end{equation}
Let $n_{00}$ be the equilibrium adatom density for $\mu=0$. For a dilute adatom gas the density in equilibrium with an island is $n_{00}e^{\mu/k_BT}$. Its size-dependent factor is linearised, and the linear form is the premise of the model at all radii:
\begin{equation}
n(R)=n_0\left(1+\frac{\ell}{R}\right),\qquad
n_0=n_{00}e^{\Omega w/k_BT},\qquad
\ell=\frac{2\sigma\Omega}{3gk_BT}.
\label{eq:gt}
\end{equation}
The strain energy density enters $n_0$ and leaves $\ell$ unchanged.

\subsection{Exchange between two islands}

Each island is joined to a common adatom sea of density $\bar n$. Steady diffusion from an outer radius $L$ to the perimeter, in series with attachment of rate coefficient $k$, carries the current
\begin{equation}
J_i=\frac{2\pi D\,[\bar n-n(R_i)]}{\Lambda+D/(kR_i)},\qquad
\Lambda=\ln\frac{L}{R}.
\label{eq:current}
\end{equation}
Here $D$ is the adatom diffusion coefficient. The logarithm $\Lambda$ is first held constant and equal for both islands; its slow growth is treated below.

Let $r$ be the smaller and $\rho$ the larger radius. Volume conservation, $J_r+J_\rho=0$, eliminates $\bar n$, and $3gr^2\,dr/dt=\Omega J_r$ becomes
\begin{equation}
3gr^2\frac{dr}{dt}=-\,\frac{2\pi D\Omega n_0\ell\,(1/r-1/\rho)}
{2\Lambda+(D/k)(1/r+1/\rho)}.
\label{eq:pair}
\end{equation}
The two resistances add in the denominator, so the time spent on each step $dr$ is a sum of a diffusion part and an attachment part. Define
\begin{equation}
A_4=\frac{2\pi D\Omega n_0\ell}{3g\Lambda},\qquad
A_3=\frac{2\pi k\Omega n_0\ell}{3g}.
\label{eq:A}
\end{equation}
When the smaller island vanishes, the survivor has the radius $S$ with $S^3=r^3+\rho^3$. The lifetime of the pair is
\begin{equation}
\tau=\frac{I_4S^4}{A_4}+\frac{I_3S^3}{A_3}.
\label{eq:tau}
\end{equation}
With radii in units of $S$, so that $\rho^3=1-r^3$, and with $r_0$ the initial value of $r$, the coefficients are
\begin{equation}
I_4=2\int_0^{r_0}\frac{r^3\rho}{\rho-r}\,dr,\qquad
I_3=\int_0^{r_0}\frac{r^2(\rho+r)}{\rho-r}\,dr.
\label{eq:I}
\end{equation}
They depend on the initial size ratio alone. The powers of $S$ are therefore exact within the model.

\subsection{Closed forms}

For attachment, the variable $p=r/\rho$ gives $dr=(1+p^3)^{-4/3}dp$ and turns the integrand into $p^2/[(1-p^2)(1-p+p^2)^2]$. Partial fractions yield, with $p$ now the initial ratio,
\begin{equation}
I_3=-\frac{\ln(1-p)}{2}+\frac{\ln(1+p)}{18}
+\frac{2\ln(1-p+p^2)}{9}-\frac{p}{3(1-p+p^2)}.
\label{eq:I3}
\end{equation}

For diffusion, multiply numerator and denominator by $\rho^2+\rho r+r^2$. The denominator becomes $1-2r^3$, and the integrand splits into three terms. The first is $h(r)$, with
\begin{equation}
h(x)=\frac{x^3(1-x^3)}{1-2x^3}=\frac{x^3}{2}-\frac14+\frac{1}{4(1-2x^3)}.
\end{equation}
The term $r^5\rho/(1-2r^3)$ becomes $h(\rho)\,d\rho$, because $r^2dr=-\rho^2d\rho$. The term $r^4\rho^2/(1-2r^3)$ becomes $m^4dm/(1-4m^3)$ with $m=r\rho$. With $\kappa=2^{1/3}$ and initial values of $r$, $\rho$ and $m$,
\begin{align}
I_4&=2\left[H(r)+H(\rho)-H(1)-\frac{m^2}{8}+\frac{Q(\kappa^2m)}{8\kappa}\right],
\label{eq:I4}\\
H(x)&=\frac{x^4}{8}-\frac{x}{4}+\frac{P(\kappa x)}{4\kappa}.
\end{align}
The functions $P$ and $Q$ are antiderivatives of $1/(1-z^3)$ and $z/(1-z^3)$:
\begin{align}
P(z)&=a(z)+b(z),\qquad Q(z)=a(z)-b(z),\\
a(z)&=-\frac{\ln|1-z|}{3}+\frac{\ln(1+z+z^2)}{6},\\
b(z)&=\frac{1}{\sqrt3}\left[\arctan\frac{2z+1}{\sqrt3}-\frac{\pi}{6}\right].
\end{align}

Let the smaller island start with half the volume of the larger one. Then $r^3=1/3$, $\rho^3=2/3$ and $p=2^{-1/3}$, which gives $I_4=$ 0.3255 and $I_3=$ 0.4656.

\subsection{A chain of pairs}

To turn lifetimes into growth, let the survivor meet one partner after another. Barriers isolate the waiting partners. When stage $n$ opens, the larger island has radius $R_n$ and its new partner has half its volume. At the end of the stage the survivor has volume $3gR_n^3/2$, so
\begin{equation}
R_{n+1}=\beta R_n,\qquad \beta=(3/2)^{1/3}.
\end{equation}
The mean radius of the active pair at each opening is $\bar R_n=(1+p)R_n/2$ and grows by the same factor.

If one resistance alone acts, the lifetimes form a geometric sequence, $\tau_n=\tau_0\beta^{zn}$, with $z=4$ for diffusion and $z=3$ for attachment. The opening time $t_n=\tau_0(\beta^{zn}-1)/(\beta^z-1)$ then gives
\begin{equation}
\bar R_n^{\,z}=\bar R_0^{\,z}\left[1+(\beta^z-1)\frac{t_n}{\tau_0}\right].
\label{eq:growth}
\end{equation}
At late times $\bar R\propto t^{1/4}$ for diffusion and $\bar R\propto t^{1/3}$ for attachment. Equation~(\ref{eq:growth}) holds at every opening, early or late.

With both resistances present, the local exponent
\begin{equation}
\alpha_n=\frac{\ln\beta}{\ln(\tau_{n+1}/\tau_n)}
\label{eq:alpha}
\end{equation}
lies between $1/4$ and $1/3$, because $\tau_{n+1}/\tau_n$ is a weighted mean of $\beta^4$ and $\beta^3$. The two parts of the lifetime are equal at the survivor radius
\begin{equation}
S_*=\frac{I_3}{I_4}\,\frac{D}{k\Lambda}.
\label{eq:cross}
\end{equation}
Attachment takes the larger share below $S_*$, diffusion above it.

\subsection{Numbers for a model dot}

The temperature is 1050 K and the first large island has $R_0=$ 10 nm. The following parameters are assumed: $g=$ 0.5, $\sigma=$ 2 eV/nm$^2$, $\Omega=$ 0.023 nm$^3$, $w=$ 0.8 eV/nm$^3$, $n_{00}=$ 0.001 nm$^{-2}$, $D=$ 10⁶ nm$^2$/s and $\Lambda=$ 2. They give $\ell=$ 0.678 nm. Two assumed attachment coefficients are compared: a fast one, $k=$ 10⁷ nm/s, and a slow one, $k=$ 1000 nm/s. The crossover radii $S_*$ are 0.0715 nm and 715 nm, respectively. All times and radii below belong to this model.

\begin{center}
\begin{tabular}{cccccc}
\hline
$n$ & $R_n$ (nm) & $t_n$ (s), fast & $\alpha_n$, fast & $t_n$ (s), slow & $\alpha_n$, slow\\
\hline
0 & 10 & 0 & 0.2504 & 0 & 0.3315\\
3 & 15 & 795 & 0.2502 & 4.22 × 10⁴ & 0.3306\\
6 & 22.5 & 4820 & 0.2502 & 1.86 × 10⁵ & 0.3293\\
\hline
\end{tabular}
\end{center}

The fast column approaches $1/4$ from above as the islands grow. The slow column starts below $1/3$ and drifts downwards, since growth raises the share of diffusion in the lifetime.

The strain energy density multiplies $n_0$, and with it both $A_4$ and $A_3$, by $e^{\Omega w/k_BT}=$ 1.23. Every lifetime is divided by this factor. The ratio $\tau_{n+1}/\tau_n$, and hence $\alpha_n$, does not change.

\subsection{Growth of the diffusion logarithm}

A constant $\Lambda$ means a constant ratio $L/R$. On a surface with fixed island volume per area, however, the number density falls as $R^{-3}$ and the spacing rises as $L\propto R^{3/2}$. Let the chain follow this spacing, with $\Lambda$ held constant within each stage:
\begin{equation}
\Lambda_n=\Lambda_0+\frac n2\ln\beta.
\end{equation}
With $B=\beta^4$ and $\varepsilon=\ln\beta/(2\Lambda_0)$, the diffusion-limited opening time is
\begin{equation}
\frac{t_n}{\tau_0}=\frac{B^n-1}{B-1}
+\varepsilon\left[\frac{nB^n}{B-1}-\frac{B(B^n-1)}{(B-1)^2}\right].
\label{eq:log}
\end{equation}
For large $n$ the term in $nB^n$ dominates. Since $R_n^4=R_0^4B^n$ and $\ln t_n$ grows as $n\ln B$, the law becomes $R^4\propto t/\ln t$. The exponent $1/4$ is then reached as a limit, with a logarithmic factor. For the model dot with $\Lambda_0=$ 2, the local exponent at $n=6$ is 0.2378. For attachment $\Lambda$ does not enter, and $t^{1/3}$ has no such factor.

\subsection{Comparison with a large population}

For many islands in a common sea, write $\bar n=n_0(1+\ell/R_c)$, where $R_c$ is the radius that neither grows nor shrinks. In the two limits, with constant $\Lambda$, equation~(\ref{eq:current}) takes the single form
\begin{equation}
R^{z-1}\frac{dR}{dt}=A_z\left(\frac{R}{R_c}-1\right).
\label{eq:mf}
\end{equation}
For $x=R/R_c$ this becomes
\begin{equation}
x^{z-1}\frac{dx}{d\ln R_c}=\frac{A_z(x-1)}{R_c^{z-1}\,dR_c/dt}-x^z.
\label{eq:x}
\end{equation}
In a self-similar population the distribution of $x$ is stationary and the right-hand side depends on $x$ alone. Then $R_c^{z-1}dR_c/dt$ is a constant, $K_z/z$, and
\begin{equation}
R_c^z(t)=R_c^z(0)+K_zt.
\end{equation}
The mean radius is a fixed multiple of $R_c$, so the exponents are those of the chain.

The Lifshitz--Slyozov--Wagner condition fixes $K_z$ by requiring a double zero of the right-hand side of equation~(\ref{eq:x}). The zero lies at $x=z/(z-1)$, and
\begin{equation}
\frac{K_z}{A_z}=\left(\frac{z-1}{z}\right)^{z-1},\qquad
\frac{K_4}{A_4}=\frac{27}{64},\qquad \frac{K_3}{A_3}=\frac49.
\end{equation}
In the chain, zero total current gives $R_c=2pR_n/(1+p)$ for diffusion and $R_c=(1+p)R_n/2$ for attachment at each opening. Equation~(\ref{eq:growth}) then leads to the coefficients
\begin{equation}
\frac{K_z^{\rm chain}}{A_z}=\left(\frac{R_c}{R_n}\right)^z\frac{\beta^z-1}{\beta^zI_z}.
\end{equation}
Their values are 0.787 for diffusion, against 0.422 for the population, and 0.516 for attachment, against 0.444. The chain coarsens faster in both limits. Because the size ratio is the same at every opening of the chain, its lifetimes scale as $R_n^z$ in each limit, and the exponent $1/z$ follows from the powers of $R$ in the exchange law.